# Mobility of nondegenerate carriers in a cosine miniband: test program

```python
"""Mobility of nondegenerate carriers in a one-dimensional cosine band.

Result under test:  mu = mu0 * I1(x) / I0(x),  x = width / (2 kB T),
  mu0 = e tau / m_edge,  m_edge = 2 hbar^2 / (width * period^2),
for the band E(k) = (width/2) (1 - cos(k period)), a relaxation time tau
independent of k, and a weak field. I0, I1: modified Bessel functions.
The formula is compared with a matrix solution of the Boltzmann equation.
The example is a GaAs/AlGaAs superlattice with rough typical parameters.
SI units inside functions unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import i0, i1, i0e, i1e

e, hbar, kB, m0 = const.e, const.hbar, const.k, const.m_e
meV = 1e-3 * e
nm = 1e-9


def bessel_ratio(x):
    return i1e(x) / i0e(x)


def edge_mass(width, period):
    return 2 * hbar**2 / (width * period**2)


def formula_mobility(width, period, tau, T):
    return e * tau / edge_mass(width, period) * bessel_ratio(width / (2 * kB * T))


def boltzmann_mobility(width, period, tau, T, field, n=600):
    """Drift velocity over field from the full steady Boltzmann equation."""
    theta = 2 * np.pi * np.arange(n) / n
    step = 2 * np.pi / (n * period)
    energy = width / 2 * (1 - np.cos(theta))
    unit = np.eye(n)
    derivative = (np.roll(unit, 1, axis=1) - np.roll(unit, -1, axis=1)) / (2 * step)
    velocity = derivative @ energy / hbar
    equilibrium = np.exp(-energy / (kB * T))
    force = -e * field
    f = np.linalg.solve(unit + tau * force / hbar * derivative, equilibrium)
    return -(velocity @ f) / f.sum() / field


# Linear mobility: matrix solution against the Bessel formula.
# Tolerance covers the second-order grid error, a few 1e-5.
for width_t, period_t, tau_t, T_t in [(20, 8, 0.2e-12, 300), (60, 5, 0.1e-12, 150),
                                      (200, 4, 0.05e-12, 77)]:
    weak = 1e-3 * hbar / (e * tau_t * period_t * nm)
    solved = boltzmann_mobility(width_t * meV, period_t * nm, tau_t, T_t, weak)
    derived = formula_mobility(width_t * meV, period_t * nm, tau_t, T_t)
    assert abs(solved / derived - 1) < 1e-4

# Limits of the thermal average of cos(theta), by quadrature.
theta_grid = 2 * np.pi * (np.arange(4000) + 0.5) / 4000


def mean_cos(x):
    weight = np.exp(x * (np.cos(theta_grid) - 1))
    return np.sum(np.cos(theta_grid) * weight) / weight.sum()


assert abs(mean_cos(0.02) / 0.01 - 1) < 1e-4          # next term: x^2/8
assert abs(mean_cos(100.0) - (1 - 1 / 200)) < 2e-5    # next term: 1/(8 x^2)

# Superlattice: Kronig-Penney minibands (energies in eV, lengths in nm).
well_nm, barrier_nm, offset_eV = 4.0, 2.5, 0.25
mass_well, mass_barrier = 0.067, 0.092
period_nm = well_nm + barrier_nm
hb2 = hbar**2 / m0 / e / nm**2


def cos_bloch(E):
    """Cosine of the Bloch phase at energy E above the well bottom."""
    E = np.asarray(E, dtype=complex)
    q = np.sqrt(2 * mass_well * E / hb2)
    kappa = np.sqrt(2 * mass_barrier * (offset_eV - E) / hb2)
    eta = kappa * mass_well / (q * mass_barrier)
    value = (np.cos(q * well_nm) * np.cosh(kappa * barrier_nm)
             + 0.5 * (eta - 1 / eta) * np.sin(q * well_nm) * np.sinh(kappa * barrier_nm))
    return value.real


def crossings(target):
    grid = np.linspace(0.00137, 1.0, 4001)
    g = cos_bloch(grid) - target
    spots = np.where(g[:-1] * g[1:] < 0)[0]
    return [brentq(lambda E: float(cos_bloch(E)) - target, grid[i], grid[i + 1],
                   xtol=1e-15) for i in spots]


centre_edges, boundary_edges = crossings(1.0), crossings(-1.0)
bottom1, top1 = centre_edges[0], boundary_edges[0]
bottom2, top2 = boundary_edges[1], centre_edges[1]
assert bottom1 < top1 < bottom2 < top2

n_kp = 256
theta_kp = 2 * np.pi * (np.arange(n_kp) + 0.5) / n_kp
order = np.arange(1, n_kp // 2)


def miniband(low, high):
    """Energy, slope and curvature in the Bloch phase, and cosine coefficients."""
    E = np.array([brentq(lambda u: float(cos_bloch(u)) - np.cos(t), low, high, xtol=1e-15)
                  for t in theta_kp])
    coeff = 2 / n_kp * np.cos(np.outer(order, theta_kp)) @ E
    slope = -np.sin(np.outer(theta_kp, order)) @ (order * coeff)
    curvature = -np.cos(np.outer(theta_kp, order)) @ (order**2 * coeff)
    return E, slope, curvature, coeff


E1, slope1, curv1, coeff1 = miniband(bottom1, top1)
E2, slope2, curv2, coeff2 = miniband(bottom2, top2)

# Model parameters of the example.
width_meV = round(1000 * (top1 - bottom1), 1)
tau, T = 0.1e-12, 300.0
width, period = width_meV * meV, period_nm * nm
x = width / (2 * kB * T)
ratio = bessel_ratio(x)
m_edge = edge_mass(width, period)
mu0 = e * tau / m_edge
mu = mu0 * ratio
critical_field = hbar / (e * tau * period)
assert abs(boltzmann_mobility(width, period, tau, T, 1e-3 * critical_field) / mu - 1) < 1e-4

# Finite field: matrix solution against mu / (1 + (F/Fc)^2).
for g in (0.5, 1.0, 2.0):
    solved = boltzmann_mobility(width, period, tau, T, g * critical_field)
    assert abs(solved * (1 + g**2) / mu - 1) < 1e-4
field = 1e5
field_change = 1 / (1 + (field / critical_field)**2) - 1

# Band shape: identity <v^2>/kT = <1/m> on a non-cosine band, then its mobility.
kT_eV = kB * T / e
w1 = np.exp(-(E1 - bottom1) / kT_eV)
w2 = np.exp(-(E2 - bottom1) / kT_eV)
mean_square = np.sum(slope1**2 * w1) / w1.sum() / kT_eV
mean_curvature = np.sum(curv1 * w1) / w1.sum()
assert abs(mean_square / mean_curvature - 1) < 1e-6
to_mobility = e * tau * period**2 / hbar**2 * e
mu_kp = to_mobility * mean_square
mu_two = to_mobility * np.sum(slope1**2 * w1 + slope2**2 * w2) / np.sum(w1 + w2) / kT_eV
m_edge_kp = hbar**2 / (period**2 * e * -np.sum(order**2 * coeff1))

# Degeneracy: Fermi statistics with free in-plane motion.
energy_grid = width / 2 * (1 - np.cos(theta_grid))
velocity_grid = width * period / (2 * hbar) * np.sin(theta_grid)


def fermi_mobility(density, temp):
    kT = kB * temp
    scale = mass_well * m0 * kT / (np.pi * hbar**2 * period)

    def filling(level):
        return np.mean(np.logaddexp(0, level - energy_grid / kT))
    level = brentq(lambda s: np.log(scale * filling(s) / density), -60, 40, xtol=1e-12)
    occupation = 1 / (1 + np.exp(energy_grid / kT - level))
    return e * tau / kT * np.mean(velocity_grid**2 * occupation) / filling(level)


assert abs(fermi_mobility(1e16, T) / mu - 1) < 1e-5    # dilute: in-plane motion cancels
density = 1e22
degeneracy_300 = fermi_mobility(density, 300.0) / mu - 1
degeneracy_77 = fermi_mobility(density, 77.0) / formula_mobility(width, period, tau, 77.0) - 1

# Energy-dependent tau: step model with a constant density of final states.
# With the miniband's own density of states the rate rises gradually instead.
phonon_meV = 36.0
phonon = phonon_meV * meV


def phonon_number(temp):
    return 1 / np.expm1(phonon / (kB * temp))


emission_ratio = (phonon_number(T) + 1) / phonon_number(T)
tau_above = 1 / (1 + emission_ratio)      # in units of tau below the threshold
below = np.clip(1 - np.exp(-(phonon - energy_grid) / (kB * T)), 0, None)
tau_k = below + (1 - below) * tau_above   # averaged over in-plane energy
boltz = np.exp(-energy_grid / (kB * T))
mean_tau = np.sum(tau_k * boltz) / boltz.sum()
weighted_tau = np.sum(tau_k * velocity_grid**2 * boltz) / np.sum(velocity_grid**2 * boltz)
# Same average by explicit sampling of the in-plane energy.
in_plane = -kB * T * np.log((np.arange(2000) + 0.5) / 2000)
pick = slice(None, None, 10)
total = energy_grid[pick, None] + in_plane[None, :]
sampled = np.where(total < phonon, 1.0, tau_above).mean(axis=1)
v2w = velocity_grid[pick]**2 * boltz[pick]
assert abs(np.sum(sampled * v2w) / v2w.sum() / weighted_tau - 1) < 3e-3   # sampling error

outer_share = np.sum(boltz[np.cos(theta_grid) < 0]) / boltz.sum()
mean_energy = np.sum(energy_grid * boltz) / boltz.sum()

print("SUPERLATTICE INPUT (rough typical values)")
print(f"well, barrier, period: {well_nm}, {barrier_nm}, {period_nm} nm")
print(f"band offset: {offset_eV} eV")
print(f"masses, well and barrier: {mass_well}, {mass_barrier} m0")
print(f"relaxation time: {tau*1e12:.2f} ps; temperature: {T:.0f} K")
print("KRONIG-PENNEY MINIBANDS (above well bottom)")
print(f"first miniband: {1000*bottom1:.1f} to {1000*top1:.1f} meV")
print(f"second miniband: {1000*bottom2:.1f} to {1000*top2:.1f} meV")
print("COSINE MODEL AT 300 K")
print(f"width: {width_meV:.1f} meV; kB T: {1000*kT_eV:.2f} meV")
print(f"x: {x:.4f}")
print(f"I0(x): {i0(x):.4f}; I1(x): {i1(x):.4f}; ratio: {ratio:.4f}")
print(f"band-edge mass: {m_edge/m0:.4f} m0")
print(f"band-edge mobility: {mu0*1e4:.0f} cm2/Vs")
print(f"mobility: {mu*1e4:.0f} cm2/Vs")
print(f"carriers with negative mass: {100*outer_share:.1f} %")
print(f"mean miniband energy: {mean_energy/meV:.2f} meV")
print("SAME TAU, OTHER TEMPERATURES: T, x, ratio, mobility")
for temp in (77.0, 150.0, 300.0):
    xt = width / (2 * kB * temp)
    print(f"{temp:.0f} K, {xt:.3f}, {bessel_ratio(xt):.4f}, "
          f"{1e4*formula_mobility(width, period, tau, temp):.0f} cm2/Vs")
print("NEGLECTED EFFECTS (300 K unless stated)")
print(f"Kronig-Penney edge mass: {m_edge_kp/m0:.4f} m0")
print(f"second/first cosine coefficient: {coeff1[1]/coeff1[0]:.4f}")
print(f"mobility, Kronig-Penney band: {mu_kp*1e4:.0f} cm2/Vs")
print(f"change from band shape: {100*(mu_kp/mu-1):.1f} %")
print(f"further change, second miniband: {100*(mu_two/mu_kp-1):.2f} %")
print(f"electron density: {density*1e-6:.1e} cm^-3")
print(f"change from degeneracy, 300 K: {100*degeneracy_300:.2f} %")
print(f"change from degeneracy, 77 K: {100*degeneracy_77:.2f} %")
print(f"critical field, if energy relaxes as fast as momentum: {critical_field*1e-5:.2f} kV/cm")
print(f"change at {field*1e-5:.0f} kV/cm: {100*field_change:.2f} %")
print(f"hbar/tau: {hbar/tau/meV:.2f} meV")
print(f"hbar/tau over width: {hbar/tau/width:.3f}; over kB T: {hbar/tau/(kB*T):.3f}")
print(f"optical phonon energy (rough): {phonon_meV:.0f} meV")
print(f"emission/absorption rate ratio, constant density of final states: {emission_ratio:.2f}")
print(f"mean tau / tau below threshold: {mean_tau:.3f}")
print(f"v^2-weighted tau / tau below threshold: {weighted_tau:.3f}")
print(f"change if constant tau is the mean: {100*(weighted_tau/mean_tau-1):.1f} %")
print(f"change if it is the below-threshold tau: {100*(weighted_tau-1):.1f} %")
print(f"phonon number at 77 K, 300 K: {phonon_number(77.0):.4f}, {phonon_number(300.0):.4f}")
print("every check passed")
```

Output:

```
SUPERLATTICE INPUT (rough typical values)
well, barrier, period: 4.0, 2.5, 6.5 nm
band offset: 0.25 eV
masses, well and barrier: 0.067, 0.092 m0
relaxation time: 0.10 ps; temperature: 300 K
KRONIG-PENNEY MINIBANDS (above well bottom)
first miniband: 74.3 to 128.9 meV
second miniband: 292.4 to 529.4 meV
COSINE MODEL AT 300 K
width: 54.6 meV; kB T: 25.85 meV
x: 1.0560
I0(x): 1.2988; I1(x): 0.6051; ratio: 0.4659
band-edge mass: 0.0661 m0
band-edge mobility: 2662 cm2/Vs
mobility: 1240 cm2/Vs
carriers with negative mass: 20.8 %
mean miniband energy: 14.58 meV
SAME TAU, OTHER TEMPERATURES: T, x, ratio, mobility
77 K, 4.114, 0.8678, 2310 cm2/Vs
150 K, 2.112, 0.7153, 1904 cm2/Vs
300 K, 1.056, 0.4659, 1240 cm2/Vs
NEGLECTED EFFECTS (300 K unless stated)
Kronig-Penney edge mass: 0.0968 m0
second/first cosine coefficient: -0.1062
mobility, Kronig-Penney band: 1077 cm2/Vs
change from band shape: -13.2 %
further change, second miniband: 0.06 %
electron density: 1.0e+16 cm^-3
change from degeneracy, 300 K: -0.35 %
change from degeneracy, 77 K: -0.47 %
critical field, if energy relaxes as fast as momentum: 10.13 kV/cm
change at 1 kV/cm: -0.97 %
hbar/tau: 6.58 meV
hbar/tau over width: 0.121; over kB T: 0.255
optical phonon energy (rough): 36 meV
emission/absorption rate ratio, constant density of final states: 4.03
mean tau / tau below threshold: 0.622
v^2-weighted tau / tau below threshold: 0.538
change if constant tau is the mean: -13.6 %
change if it is the below-threshold tau: -46.2 %
phonon number at 77 K, 300 K: 0.0044, 0.3306
every check passed
```
